How 1 V divides between a vacuum gap and depleted GaAs

**Question**

I am modelling a scanning tunnelling tip over n-type GaAs as a flat metal plate, 1 nm of vacuum and a semiconductor half-space doped at 10¹⁸ cm⁻³. The sample is biased 1 V positive, which depletes it. I am asked to show that about 0.51 V drops inside the GaAs.

I can't get the division to close. If I put the whole volt into the semiconductor, the usual depletion formula gives a width, but the surface field then requires a further drop in the gap, and the total exceeds 1 V. If I use two capacitors in series, I need the depletion width first, and that depends on the drop I am looking for. How is this done consistently, and how far should I trust the 0.51 V for a real tip?

**Answer**

Keep the depletion width W as the unknown. Both voltage drops follow from it, and the condition that they add up to the bias is a quadratic equation for W.

**Assumptions and signs**

The bands are flat at zero bias, the surface carries no charge, all donors are ionized, and no hole layer forms. In the depletion approximation the electrons are completely absent for 0 < z < W and the crystal is neutral beyond, with z measured into the sample.

Let u(z) be the upward band bending in volts, with u = 0 in the bulk and u(0) = V_s. It is minus the electrostatic potential relative to the bulk. The tip is at potential −V relative to the bulk, so u = V there, and the gap takes V − V_s.

**The drop in the semiconductor**

The charge density in the depleted layer is +eN. Poisson's equation for the potential has a minus sign on the right, which the definition of u removes:

u″ = eN/(εε₀) = 2a, where a = eN/(2εε₀).

At z = W the field vanishes and the bending is zero, so u′(W) = u(W) = 0. Integrating twice gives

u′(z) = −2a(W − z)

u(z) = a(W − z)²

V_s = u(0) = aW².

**The drop in the gap**

Without surface charge the normal displacement is continuous, so the vacuum field is ε times the field just inside the GaAs:

F = ε|u′(0)| = 2aεW.

The vacuum holds no charge, so this field is uniform and the gap drop is

V − V_s = Fd = 2aDW, where D = εd.

D is the thickness of GaAs that would have the same capacitance per area as the gap.

**Closing the equation**

The two drops add up to the bias:

V = aW² + 2aDW.

Divide by a and add D² to both sides to complete the square:

(W + D)² = D² + V/a.

W must be positive, so the positive root applies:

W = √(D² + V/a) − D.

**Numbers**

With the rough value ε = 12.9, and N = 10¹⁸ cm⁻³ = 10²⁴ m⁻³,

a = 7.014 × 10¹⁴ V/m² = 7.014 × 10⁻⁴ V/nm²

V/a = 1425.8 nm²

D = 12.9 × 1 nm = 12.9 nm

W = √(166.4 + 1425.8) nm − 12.9 nm = 27.0 nm

V_s = 7.014 × 10⁻⁴ × 27.0² V = 0.51 V

V − V_s = 2 × 7.014 × 10⁻⁴ × 12.9 × 27.0 V = 0.49 V.

A numerical solution of Poisson's equation with mobile Boltzmann electrons, and no assumed depletion edge, tests this. Extrapolated to zero thermal voltage from 2 mV and 1 mV, it gives V_s = 0.5114 V, the same as the formula to four digits.

**The division depends on bias**

Dividing V_s = aW² by V = aW(W + 2D) gives the share

V_s/V = W/(W + 2D).

Your series capacitors would give W/(W + D). That ratio does have a meaning, but for small changes. Since dV_s = 2aW dW and dV = 2a(W + D) dW,

dV_s/dV = W/(W + D) = 27.0/39.9 = 0.68.

So about half of the whole volt lies in the GaAs, but about two thirds of a small further increase will go there. The two ratios differ because the depletion layer widens as it charges.

When V/a ≪ D², expanding the root gives W ≈ V/(2aD) and V_s ≈ V²/(4aD²), so the share tends to zero with the bias. When W ≫ D, nearly all the bias falls in the semiconductor. Raising the bias does not bring your sample to this limit. When V_s reaches about 1.42 V, the band gap in volts, W is 45 nm and the share is still only 0.64; near that point an inversion layer forms if the surface holes stay in equilibrium with the bulk, and the formula no longer applies. Even without inversion, a share of 0.9 needs W = 18D, about 230 nm, and so a bias of about 40 V. With the same vacuum gap, the limit calls for lower doping. At intermediate bias, the formula gives 0.20 V at 0.5 V bias and 1.24 V at 2 V. The low-bias limit is one of the depletion formula alone: it loses its meaning once V_s is no longer large compared with the electron term derived next. With mobile electrons at 300 K the share does not vanish at low bias but tends to about 0.31.

**Mobile electrons and temperature**

The real depletion edge is not sharp. With electron density n(u), Poisson's equation is u″ = 2a(1 − n/N). Multiply by u′ and integrate from the bulk to the surface:

u′(0)²/2 = 2a[V_s − (1/N)∫n du], with u running from 0 to V_s.

In equilibrium the pressure gradient of the electron gas balances the electric force, dP = −en du. If the surface is nearly empty of electrons, the integral is therefore P/e, where P is the bulk pressure. Now define W by |u′(0)| = 2aW, so that eNW is the net charge per area. Then

V_s = aW² + p, where p = P/(eN).

The gap drop is still 2aDW, so V is replaced by V − p in the formula for W.

For a parabolic band with the rough mass 0.067 mₑ, the Fermi level at 300 K lies 42 meV above the band edge. The electrons are degenerate, and p = 36 mV. The bending rises to 0.52 V. It rises by less than p because, to first order, the term aW² falls by 0.68p at fixed bias. At 77 K, p = 23 mV and the bending is again 0.52 V.

**Contact potential and surface charge**

If the tip has the larger work function, the difference divided by e adds to the depleting bias. For an offset of 0.5 V, a rough size, the total bending at 1 V bias is about 0.9 V. Of this, about 0.2 V is present at zero bias and about 0.7 V is caused by the bias.

Electrons trapped at the surface with areal density N_s reduce the vacuum field by eN_s/ε₀ = 2aεN_s/N. Hence

V = aW² + 2aD(W − N_s/N).

For N_s = 10¹² cm⁻², held fixed as the bias changes, N_s/N = 10 nm. The total bending at 1 V bias is then 0.64 V. At zero bias the formula gives 0.04 V, which shows only the order of magnitude, because it is about as small as the electron term p left out here. This N_s is not small beside the depleted donor charge of the ideal case, NW = 2.7 × 10¹² cm⁻².

**A curved tip**

For a paraboloid of apex radius R, the gap at lateral distance r is d + r²/(2R). I used this local gap at each r and solved Poisson's equation in the semiconductor with axial symmetry, at 300 K and 1 V. The bending under the apex is:

- R = 10 nm: 0.23 V
- R = 30 nm: 0.31 V
- R = 100 nm: 0.38 V
- planar tip: 0.52 V

These are estimates, because lateral fields in the vacuum are left out. Even the 100 nm tip is far from planar. Its gap has doubled at r = √(2Rd) ≈ 14 nm, well within one depletion width, so the surroundings of the apex are depleted much less than in the planar model.

**Random donors**

A cube of side W contains only about 20 donors, so the uniform charge density is itself an average. To estimate the scatter, hold the depletion edge fixed as a grounded plane at z = W, with the flat tip as the other grounded plane.

Consider a potential of lateral wave number k. A surface source of amplitude e must supply the displacement on both sides, so it produces the surface potential

φ₀ = (e/ε₀)/[εk coth(kW) + k coth(kd)].

Inside the GaAs this potential falls as sinh[k(W − z)]/sinh(kW). By reciprocity, a donor at depth z produces at the surface

G(k,z) = φ₀ sinh[k(W − z)]/sinh(kW).

For uncorrelated donors the variances add:

σ² = N ∫dz ∫k dk G²/(2π), with z from 0 to W and k from 0 to ∞.

This gives σ = 37 mV. The bending under a planar tip would therefore vary from place to place by more than the correction for mobile electrons, which is about 12 mV at 300 K.

**Inversion, breakdown and current**

With the rough band gap of 1.42 eV, the bulk Fermi level lies 0.94 eV above the valence edge at the surface. The equilibrium hole density there is about 10³ cm⁻³, negligible beside the doping.

The peak field in the GaAs is 0.38 MV/cm, high enough to raise the question of avalanche breakdown. However, an electron from the tip's Fermi level is at most 1 eV above the bulk Fermi level, and so at most about 1.04 eV above the conduction edge anywhere in the GaAs. This is less than the 1.42 eV gap, so it lacks the energy to create an electron and a hole at the same place. Pair creation assisted by tunnelling between the tilted bands is not considered here.

For a rough current of 0.1 nA and a carrier speed of 10⁵ m/s, the mean number of electrons crossing the layer at any moment is about 2 × 10⁻⁴. Their charge can be neglected.

**What this means for a real tip**

The flat plate is a strong idealization: for an apex radius of 10 to 30 nm, the estimate above lowers the bending to about 0.2–0.3 V. A tip with a larger work function, or trapped surface electrons, moves it the other way; in the two planar examples above, by roughly 0.4 V and 0.1 V. The clean cleaved (110) surface is usually taken to have no intrinsic surface states within the gap, which would suit the model; steps, defects and other GaAs surfaces can carry charge.

The bending matters when you read a spectrum. In the ideal planar case, 1 V of bias moves the tip's Fermi level by only 0.49 eV relative to the bands at the surface, because those bands move up by the other 0.51 eV. So 0.51 V is the right answer to your exercise, but for a measured spectrum the bending has to be calculated for the actual tip shape, contact potential and surface charge. The remaining values are in the numerical output.

Computed values

```
Bias: 1.00 V
Vacuum gap d: 1.00 nm
Donor density N: 1.0e+18 cm^-3
Relative permittivity (rough): 12.9
Electron mass (rough): 0.067 m_e
Hole mass (rough): 0.50 m_e
Band gap (rough): 1.42 eV
Curvature constant a: 7.0136e-04 V/nm^2
V/a: 1425.8 nm^2
Equivalent gap thickness D: 12.90 nm
Depletion width W: 27.00 nm
Band bending V_s, depletion formula: 0.5114 V
Band bending, cold Poisson solver: 0.5114 V
Drop in vacuum gap: 0.4886 V
Field in vacuum: 4.89 MV/cm
Peak field in GaAs: 0.379 MV/cm
Depleted charge N W: 2.70e+12 cm^-2
Differential share dV_s/dV, formula: 0.677
Differential share, solver: 0.677
Band bending at 0.5 V bias: 0.197 V
Band bending at 2.0 V bias: 1.239 V
Fermi level above band edge, 300 K: 41.9 meV
Pressure term P/(eN), 300 K: 35.9 mV
Band bending with electrons, 300 K: 0.5231 V
Fermi level above band edge, 77 K: 53.7 meV
Pressure term P/(eN), 77 K: 23.1 mV
Band bending with electrons, 77 K: 0.5189 V
Contact offset (rough size): 0.50 V
  total bending at 1 V bias: 0.865 V
  bending at zero bias: 0.197 V
  part due to bias: 0.668 V
Trapped surface electrons (trial): 1.0e+12 cm^-2
  total bending at 1 V bias: 0.636 V
  bending at zero bias: 0.042 V
  part due to bias: 0.594 V
Bending, tip radius 10 nm, 300 K: 0.231 V
Bending, tip radius 30 nm, 300 K: 0.305 V
Bending, tip radius 100 nm, 300 K: 0.384 V
Donors in a cube of side W: 19.7
Rms scatter from random donors: 37 mV
Fermi level above surface valence edge: 0.94 eV
Surface hole density, 300 K: 1.5e+03 cm^-3
Tunnel current (rough): 0.10 nA
Carrier speed (rough): 1.0e+05 m/s
Mean number of electrons in transit: 1.7e-04
```
